# Why Ferroelectric Equilibrium Is a Saddle Point of the Electric Enthalpy

A finite-element phase-field calculation of a ferroelectric has two sets of unknowns: nodal polarizations and nodal potentials. One must decide whether to hand both to a minimizer, or to treat the potential differently. The decision hangs on the sign of one term in the functional. The notes below take its contributions one at a time, find the curvature each supplies, and weigh them for a 10 nm film.

## 1. The functional and its origin

Let \(\mathbf E=-\nabla\phi\) and \(\mathbf D=\varepsilon\mathbf E+\mathbf P\). The background permittivity \(\varepsilon\) is positive definite and excludes the response of the switching polarization \(\mathbf P\), which is described by a local energy density \(f(\mathbf P)\).

At given \(\mathbf D\), the internal energy density is \(f+(D-P)^2/(2\varepsilon)\), written here for one component. When electrode potentials are prescribed, the voltage source does work, and the suitable function of \(E\) is
\[
h(P,E)=\min_D\left[f(P)+\frac{(D-P)^2}{2\varepsilon}-ED\right].
\]
The derivative in \(D\) vanishes at \(D=P+\varepsilon E\). Inserting this gives
\[
h=f+\tfrac12\varepsilon E^2-E(P+\varepsilon E)=f-\tfrac12\varepsilon E^2-PE .
\]
The minus sign is thus the positive field energy \(+\tfrac12\varepsilon E^2\) less the source term \(\varepsilon E^2\). It also follows from the form of the definition: for each \(D\) the bracket is linear in \(E\), and a minimum of linear functions is concave.

With \(-\mathbf P\cdot\mathbf E=\mathbf P\cdot\nabla\phi\) and a gradient energy, the electric enthalpy is
\[
H[\mathbf P,\phi]=W[\mathbf P]+\int\mathbf P\cdot\nabla\phi\,dV-\tfrac12\int\nabla\phi\cdot\varepsilon\nabla\phi\,dV,
\]
\[
W=\int\left[f(\mathbf P)+\tfrac12 g|\nabla\mathbf P|^2\right]dV .
\]

## 2. The field term: negative curvature in the potential

Change \(\phi\) to \(\phi+t\eta\), with \(\eta=0\) on the electrodes and \(\mathbf P\) held fixed. Since \(H\) is quadratic in \(\phi\), the expansion ends at second order:
\[
H[\mathbf P,\phi+t\eta]=H[\mathbf P,\phi]+t\int\nabla\eta\cdot\mathbf D\,dV-\frac{t^2}{2}\int\nabla\eta\cdot\varepsilon\nabla\eta\,dV .
\]
Integration by parts turns the linear term into \(-t\int\eta\,\nabla\cdot\mathbf D\,dV\) plus a boundary term. It vanishes for every \(\eta\) if \(\nabla\cdot\mathbf D=0\) inside and \(\mathbf D\cdot\mathbf n=0\) on boundaries without electrodes. Stationarity therefore gives the correct Gauss law.

The quadratic term is strictly negative: it could vanish only for constant \(\eta\), and the electrode forces that constant to zero. The Gauss solution is therefore the unique maximum over \(\phi\). Because \(H\to-\infty\) as \(|t|\to\infty\), no joint minimum exists, and no point is even a local joint minimum.

Fixed free charge \(\rho\) adds \(\int\rho\phi\,dV\), which is linear and leaves the curvature unchanged. Without any electrode, a constant shift of \(\phi\) has zero curvature; one nodal potential must then be fixed, and the total charge must be zero for a stationary point to exist.

The failure is worst at the mesh scale. Joint steepest descent, with unit rate coefficients, evolves the potential by
\[
\dot\phi=-\frac{\delta H}{\delta\phi}=\nabla\cdot\mathbf P-\varepsilon\nabla^2\phi .
\]
At fixed \(\mathbf P\) and uniform \(\varepsilon\), an error \(\eta\) obeys \(\dot\eta=-\varepsilon\nabla^2\eta\), which is diffusion run backwards. A wave of wavenumber \(k\) grows at the rate \(\varepsilon k^2\). The largest \(k\) on a mesh of spacing \(a\) scales as \(1/a\), so the fastest rate scales as \(1/a^2\). Halving the spacing in the finite-element film model raised it by a factor 3.97. Refinement makes the failure faster.

## 3. The coupling term: a positive energy after elimination

The coupling is linear in \(\phi\) and has no curvature in \(\phi\) of its own. Its effect appears when the potential is eliminated. Let \(\phi_P\) be the maximizer for a given \(\mathbf P\), with all electrodes grounded. Its weak equation is
\[
\int\nabla\eta\cdot\mathbf P\,dV=\int\nabla\eta\cdot\varepsilon\nabla\phi_P\,dV .
\]
Choosing \(\eta=\phi_P\) shows that the coupling equals \(\int\nabla\phi_P\cdot\varepsilon\nabla\phi_P\,dV\). The field term removes half of it:
\[
F[\mathbf P]=\max_\phi H=W+\tfrac12\int\nabla\phi_P\cdot\varepsilon\nabla\phi_P\,dV .
\]
The last term is the depolarization energy. It is never negative, and it vanishes only if \(\mathbf P\) produces no field. The functional to minimize is \(F\), and a stable equilibrium is a local minimum of \(F\).

For nonzero electrode voltage, write \(\phi=\phi_0+\psi\), where \(\phi_0\) carries the voltage and satisfies \(\nabla\cdot\varepsilon\nabla\phi_0=0\), with \(\mathbf n\cdot\varepsilon\nabla\phi_0=0\) on boundaries without electrodes, while \(\psi=0\) on the electrodes. The cross term \(\int\nabla\psi\cdot\varepsilon\nabla\phi_0\,dV\) vanishes by parts. Then \(F\) gains \(\int\mathbf P\cdot\nabla\phi_0\,dV\), which is linear in \(\mathbf P\), and a constant. The curvatures are those of the grounded case.

The gradient of \(F\) needs no derivative of \(\phi_P\), because
\[
\delta F=\frac{\partial H}{\partial\mathbf P}\,\delta\mathbf P+\frac{\partial H}{\partial\phi}\,\delta\phi_P,
\qquad \left.\frac{\partial H}{\partial\phi}\right|_{\phi_P}=0 .
\]
Hence \(\delta F/\delta\mathbf P=f'(\mathbf P)-g\nabla^2\mathbf P+\nabla\phi_P\). A sufficiently small step against this gradient, followed by a new Poisson solution, lowers \(F\).

## 4. Weighing the terms in a uniform film

Take a film of thickness \(d\) with uniform \(P\) along \(z\), a grounded ideal electrode at \(z=0\), and a second grounded electrode behind an interface capacitance \(c\) per area. For uniform \(P\), this capacitance lumps together the imperfect screening at both electrodes; for non-uniform \(P\), placing all of it at one face is a simplification. If the film's upper surface is at potential \(V\), then \(\phi=Vz/d\). The coupling per area is \(d\,P\,(V/d)=PV\), and the film and interface contribute \(-\tfrac12(\varepsilon/d)V^2\) and \(-\tfrac12cV^2\):
\[
H=d\,f(P)+PV-\tfrac12C_0V^2,\qquad C_0=c+\varepsilon/d .
\]
Stationarity in \(V\) gives \(V=P/C_0\). For \(f=\tfrac12\alpha P^2+\tfrac14\beta P^4\) with \(\alpha<0<\beta\),
\[
F=d f+\frac{P^2}{2C_0}=d\left[\tfrac12(\alpha+x)P^2+\tfrac14\beta P^4\right],\qquad x=\frac1{C_0d}.
\]
If \(\alpha+x<0\), the minimum is at \(P_*^2=-(\alpha+x)/\beta\), with \(F_*=-\tfrac14d\beta P_*^4\).

The example uses \(\alpha=-8.0\times10^8\) V m/C, \(\beta=1.422\times10^9\) V m⁵/C³, \(c=60\) µF/cm², relative permittivity 10 along \(z\), and \(d=10\) nm. Then \(C_0=0.6089\) F/m² and \(x=1.642\times10^8\) V m/C, so
\[
P_*=\sqrt{\frac{(8.000-1.642)\times10^8}{1.422\times10^9}}\ \mathrm{C/m^2}=0.669\ \mathrm{C/m^2}=66.9\ \mathrm{\mu C/cm^2},
\]
\[
V_*=\frac{0.6686}{0.6089}\ \mathrm V=1.098\ \mathrm V .
\]
The bulk value is \(P_0=\sqrt{-\alpha/\beta}=75\) µC/cm². The contributions to \(H\), in J/m², are:

- local energy: \(-1.078\);
- coupling: \(P_*V_*=0.6686\times1.0981=+0.734\);
- field terms: \(-\tfrac12C_0V_*^2=-0.367\), of which the interface supplies \(-0.362\) and the film \(-0.005\).

Their sum is \(-0.7105\) J/m². The coupling is twice the magnitude of the field terms, as Section 3 requires.

Now hold \(P=P_*\) and vary \(V\). Completing the square gives \(H=F_*-\tfrac12C_0(V-V_*)^2\). At \(V=0\) and at \(2V_*\) the enthalpy is \(-1.078\) J/m², and at \(5V_*\) it is \(-6.58\) J/m². The correct Poisson step from \(V=0\) to \(V_*\) raises \(H\) by 0.367 J/m². A line search that demands a decrease of \(H\) rejects this step.

Two limits show when depolarization dominates. As \(d\to\infty\), \(x\to0\) and \(P_*\to P_0\); the voltage tends to \(P_0/c=1.25\) V, but the field \(V/d\) vanishes. In a thin film the uniform polar state disappears when \(x=|\alpha|\), that is, at \(d=(1/|\alpha|-\varepsilon)/c\approx1.9\) nm for these parameters. This thickness is sensitive to \(\alpha\): with the sixth-order lead titanate energy of Section 9 and the same \(c\), the polar state ceases to be the lowest uniform state near 4.6 nm.

## 5. A non-uniform polarization

For \(P=p\cos kx\), independent of \(z\), there is no bulk polarization charge. Let the permittivities be \(\varepsilon_x,\varepsilon_z\). The potential \(\phi=\Phi\cos kx\,\sinh qz/\sinh qd\) solves the interior equation if \(\varepsilon_zq^2=\varepsilon_xk^2\). At the upper surface, stationarity requires \(P-\varepsilon_z\partial_z\phi=c\phi\), so
\[
\Phi=\frac{p}{c+\varepsilon_zq\coth qd}.
\]
The depolarization energy is half the coupling. The lateral average of \(\cos^2kx\) supplies another half, giving \(p\Phi/4\) per area.

With relative permittivity 100 along \(x\), \(k=\pi/(6\ \mathrm{nm})\) and \(p=1\) C/m², the formula gives 0.335 J/m²; bilinear finite elements give 0.331 J/m², about 1% less. A uniform polarization with the same mean square costs \(1/(4C_0)=0.411\) J/m². Alternation reduces the depolarization energy here by less than a fifth, because the interface capacitance dominates both denominators. The size of the reduction depends on where the screening is placed. With a capacitance \(2c\) at each face, the uniform cost is unchanged, but the cosine costs \(p^2/[4c+2\varepsilon_zq\coth(qd/2)]=0.371\) J/m², a reduction of only about a tenth.

## 6. The finite-element Hessian

Let \(p\) and \(q\) now be small changes of the nodal polarizations and potentials. The second variation is
\[
p^TAp+2p^TBq-q^TCq,
\]
where \(A\) is the Hessian of \(W\), \(B\) represents the coupling, and \(C\) is positive definite. Completing the square in \(q\) gives
\[
p^TSp-(q-C^{-1}B^Tp)^TC\,(q-C^{-1}B^Tp),\qquad S=A+BC^{-1}B^T .
\]
Expanding the second term restores \(2p^TBq-q^TCq\) and leaves \(-p^TBC^{-1}B^Tp\), which the extra part of \(S\) cancels. This is an invertible change of variables, so it preserves the numbers of positive and negative directions. The Hessian has \(n_\phi\) negative eigenvalues plus those of \(S\), where \(n_\phi\) is the number of free potentials. For a state with positive definite \(S\), the count is \(n_\phi\).

The two-dimensional model has one polarization component, a cell 6 nm wide with mirror side boundaries, \(g=2\times10^{-10}\) V m³/C, 416 polarization unknowns and 400 potentials. The single-domain state has 400 negative eigenvalues. Newton's method, started from a small uniform polarization, converges to \(P=0\), where there are 407. The seven extra directions are real instabilities; the other 400 are the concavity in \(\phi\). Newton's method accepts either kind of stationary point, and the count tells them apart.

Three procedures were applied to the single-domain problem:

- Joint descent, started at equilibrium with random potential errors of standard deviation 1 mV, reached an error of 6 V in 47 steps. \(H\) fell at every step, from \(-0.71\) to \(-576\) J/m².
- Descent in \(P\) with ascent in \(\phi\), with the same step size and noise level, reduced the largest error to \(3\times10^{-6}\) V in 3000 steps.
- Descent in \(P\) with a Poisson solution at each step, started from a noisy uniform state, lowered \(F\) from \(-0.256\) to \(-0.7105\) J/m²; no step raised \(F\) beyond rounding error.

## 7. Equilibrium need not be a minimum at frozen potential

Stability requires \(S\) to be positive, not \(A\). Consider a 1.5 nm film held uniform at \(P=0\). In \((P,V)\) its Hessian is
\[
\begin{pmatrix}d\alpha&1\\1&-C_0\end{pmatrix},\qquad \det=-C_0d(\alpha+x).
\]
Both diagonal entries are negative. Yet \(\alpha+x=+2.1\times10^8\) V m/C, so the determinant is negative and there is one positive eigenvalue. The state is a saddle of \(H\) and a minimum of \(F\) among uniform states; stability against domains is a separate question.

This restricts descent–ascent. With \(\dot P=-\partial H/\partial P\) and \(\dot V=r\,\partial H/\partial V\), the linear equations at \(P=0\) are \(\dot P=-d\alpha P-V\) and \(\dot V=r(P-C_0V)\). Their matrix has trace \(d|\alpha|-rC_0\) and determinant \(rC_0d(\alpha+x)>0\). Decay requires a negative trace, hence \(r>d|\alpha|/C_0\): the potential must relax fast enough. Solving Poisson's equation at each step is the limit \(r\to\infty\).

A domain wall shows the same effect. In a laterally uniform film, equilibrium reads \(W'(P)+B\phi=0\), with \(B\) now acting on functions. Differentiating along \(x\) gives \(A\,\partial_xP=-B\,\partial_x\phi\). Gauss's law gives likewise \(C\,\partial_x\phi=B^T\partial_xP\). Therefore
\[
(\partial_xP)^TA\,\partial_xP=-(\partial_x\phi)^TC\,\partial_x\phi<0
\]
whenever the potential varies along \(x\). Shifting the wall while its potential stays behind lowers \(H\).

The computed domain state has polarizations up to ±74.6 µC/cm². The curvature for a rigid wall shift at frozen \(\phi\) is \(-5.6\times10^7\) V m/C, and the right side of \(A\,\partial_xP=-B\,\partial_x\phi\) gives \(-5.8\times10^7\). The lowest curvature at frozen \(\phi\) is \(-3.1\times10^8\) V m/C, so the most unstable shape is not the rigid shift. After elimination the lowest curvature is \(+1.3\times10^7\) V m/C, so the state is stable within this one-component model and cell. Its energy, \(-0.584\) J/m², lies above the single-domain value at this fixed cell width; other widths were not compared. The mesh spacing across the wall, 0.4 nm, is not much smaller than the wall width. Refinement moves the energy to about \(-0.580\) J/m², the rigid-shift curvature to about \(-6.0\times10^7\) V m/C and the lowest curvature after elimination to about \(+1.1\times10^7\) V m/C; the signs do not change. The values also depend on the one-sided interface: with a capacitance \(2c\) at each face, the energy is about \(-0.52\) J/m² and the lowest curvature after elimination about \(+0.4\times10^7\) V m/C, still positive.

## 8. Two altered problems

First, reverse the order of the operations in the uniform film. For fixed \(V\), the coupling favours \(P\) of sign opposite to \(V\). Trying \(P=\mp P_0\) shows that
\[
\min_PH\le-\tfrac14d\beta P_0^4-P_0|V|-\tfrac12C_0V^2 .
\]
At \(V=0\) the minimum equals \(-\tfrac14d\beta P_0^4\), so this is the maximum over \(V\): \(-1.125\) J/m², against \(-0.7105\) J/m² for the correct order. The difference arises because \(f\) has two wells. At frozen \(V_*\), the state \(P_*\) is still a local minimum, since \(\alpha+3\beta P_*^2=-2\alpha-3x>0\), but the global minimum has the opposite polarization. Complete global minimization over \(P\) at frozen potential would reverse the film.

Second, make the field term positive. The functional \(d f+PV+\tfrac12C_0V^2\) has a joint minimum, but at \(V=-P/C_0\). Substitution gives \(d f-P^2/(2C_0)\), and so \(P^2=-(\alpha-x)/\beta\), or 82.3 µC/cm². The field now supports the polarization and raises it above the bulk value. In general form, stationarity gives \(\nabla\cdot(\mathbf P-\varepsilon\mathbf E)=0\), which is Gauss's law with the wrong sign. Convergence has been bought by solving another problem.

## 9. The model beside a real film

The parameters are rough values in the regime of lead titanate on oxide electrodes near 300 K. They match its bulk polarization, but not its curvature at \(P=0\). A common stress-free sixth-order energy is \(a_1P^2+a_{11}P^4+a_{111}P^6\), with \(a_1=3.8\times10^5(T-752\ \mathrm K)\), \(a_{11}=-7.3\times10^7\) and \(a_{111}=2.6\times10^8\) in SI units. At 300 K it has \(2a_1=-3.4\times10^8\) V m/C, less than half of \(\alpha\) in magnitude, and a well about a third shallower than the quartic one. The depolarizing field, 1.1 MV/cm, is about 0.55 of a rough breakdown field of 2 MV/cm. The uniform switching field of the bulk model, 2.3 MV/cm, exceeds that breakdown value. Depolarization lowers the applied field (voltage over thickness) at which the uniform film switches to about 1.7 MV/cm. Both values depend strongly on the quartic form of \(f\): a sixth-order energy with common lead titanate coefficients gives about 1.6 MV/cm for the bulk and 0.8 MV/cm for the film, both below the rough breakdown field. None of these values should be used as a device switching field, because real films usually switch earlier, by nucleation and growth of domains. For a rough 1 eV barrier at the ideal electrode and the free-electron mass, the tunnelling exponent is about 62, which makes tunnelling from that electrode at the Fermi level negligible. It does not exclude injection: thermal emission over the same barrier has an exponent of only \(1\ \mathrm{eV}/k_BT\approx39\) at 300 K and is far larger, and thermally excited electrons that tunnel through the top of the barrier carry more still, roughly 80 times the current over the barrier in the same triangular-barrier estimate. The other face is more exposed. If its barrier is also 1 eV before the voltage \(V_*\) appears, that voltage lowers the conduction-band edge there to about 0.1 eV below the Fermi level, and electrons can enter the film without climbing a barrier in it. If the interface voltage is shared equally between the two faces, the lower barrier is still only about 0.45 eV. The assumption most open to doubt is a perfectly insulating film: \(eV_*\) is a third of a rough 3.4 eV gap and comparable with the barrier, so mobile or trapped charge may screen the field. Complete screening would restore \(P_0\), 12% above \(P_*\). Warming to 400 K, with a rough Curie–Weiss temperature of 750 K and \(\beta\) and \(c\) held fixed, lowers \(P_*\) to 57 µC/cm², or by 15%. This probably overstates the change: the same sixth-order energy gives about 9% for the same \(x\). If the strain along the polar axis were held at its bulk value while \(P\) falls to \(P_*\), the neglected elastic energy is roughly 5% of the bulk well depth, for an electrostriction coefficient of 0.09 m⁴/C² and a modulus of 100 GPa. This is not negligible for \(P_*\): it is about as large as the local energy cost of lowering \(P\) from \(P_0\) to \(P_*\), and including it in the minimization raises \(P_*\) to about 71 µC/cm². That figure describes a fully clamped sample. In a film on a substrate only the in-plane strain is clamped, and the energy density is \(Q_{12}^2(P_0^2-P^2)^2/(s_{11}+s_{12})\) if that strain equals its bulk value. With \(Q_{12}\approx-0.026\) m⁴/C² and \(s_{11}+s_{12}\approx5.5\times10^{-12}\) m²/N this is about 1.5% of the well depth, and \(P_*\) rises to about 69 µC/cm². These corrections to \(W\) and to the parameters move the equilibrium, but they leave the negative field term in place.

## 10. The decision in a code

The direct choice is to solve Poisson's equation for each trial \(\mathbf P\) and to minimize \(F\). If both fields are kept as unknowns, the linear solver must accept an indefinite matrix, progress must be judged by residuals or by \(F\) instead of a decrease in \(H\), and the final state must be checked through \(S\) or the eigenvalue count. If the fields are updated in turn, the polarization step must be small enough to lower \(F\) after the new Poisson solution. The numerical output below lists the main computed values. The refined-mesh and two-interface values in Section 7 and the sixth-order estimates in Section 9 come from separate calculations; the remaining numbers follow from the formulas above or by simple arithmetic.

## Computed values

```
alpha = -8.000e+08 V m/C; beta = 1.4222e+09 V m^5/C^3
gradient coefficient g = 2.00e-10 V m^3/C
relative permittivity: z 10, x 100
film thickness = 10.0 nm; cell width = 6.0 nm
interface capacitance = 60.0 uF/cm2
total capacitance C0 = 0.60885 F/m2
x = 1/(C0 d) = 1.6424e+08 V m/C
bulk polarization = 75.00 uC/cm2
film polarization P* = 66.86 uC/cm2 = 0.6686 C/m2
interface voltage V* = 1.0981 V
depolarizing field magnitude = 1.098 MV/cm
equilibrium enthalpy = -0.7105 J/m2
H(P*, 0 V*) = -1.0776 J/m2
H(P*, 1 V*) = -0.7105 J/m2
H(P*, 2 V*) = -1.0776 J/m2
H(P*, 5 V*) = -6.5840 J/m2
min over P of max over V = -0.7105 J/m2
max over V of min over P = -1.1250 J/m2
cosine depolarization energy, elements: 0.33111 J/m2
cosine depolarization energy, formula: 0.33485 J/m2
mesh: 15 x 25 elements; unknowns: P 416, phi 400
negative eigenvalues, single domain: 400
negative eigenvalues, P=0 state: 407
negative eigenvalues of S, P=0 state: 7
negative eigenvalues, domain state: 400
elimination descent: F -0.2560 to -0.7105 J/m2
joint descent: 47 steps to 6.04 V potential error
joint descent: H -0.7105 to -575.61 J/m2
descent-ascent: error 3.23e-06 V after 3000 steps
fastest error rate, mesh halved: ratio 3.974
domain state P range: -74.60 to 74.60 uC/cm2
domain state energy = -0.5841 J/m2
domain lowest curvature, frozen phi: -3.056e+08 V m/C
domain lowest curvature, phi eliminated: 1.290e+07 V m/C
wall-shift curvature, direct: -5.576e+07 V m/C
wall-shift curvature, from field: -5.822e+07 V m/C
wrong-sign functional: P = 82.34 uC/cm2
thin film: d = 1.5 nm, C0 = 0.6590 F/m2
thin film at P=0: alpha + x = 2.116e+08 V m/C
intrinsic coercive field = 2.31 MV/cm
rough breakdown field = 2.0 MV/cm; film/breakdown = 0.55
tunnelling exponent, 1.0 eV barrier: 62.2
e V*/band gap, rough gap 3.4 eV: 0.32
rough Curie-Weiss temperature = 750 K
P* at 400 K instead of 300 K: 56.75 uC/cm2
rough strain inputs: Q 0.09 m4/C2, modulus 100 GPa
neglected elastic energy/well depth = 0.048
```
